# How Gaussian thickness fluctuations weaken oscillatory interlayer coupling: a numerical check

```python
"""Gaussian averaging of oscillatory interlayer exchange coupling.
Result under test: a component sin(q D + phase), q = 2 pi / period, averaged
over Gaussian thickness D (mean t, standard deviation sigma) keeps its phase
and is multiplied by R = exp(-2 pi^2 sigma^2 / period^2).
D, t, sigma and periods are in monolayers (ML). Coupling J is in meV/nm^2;
the energy per area is -J cos(angle), so J > 0 favours parallel magnets.
Also tested: whole-layer, amplitude-decay, thermal and stiffness corrections.
"""
import numpy as np
from scipy.integrate import quad
from scipy.constants import hbar, k, e

sigma = 0.8
periods = {"short": 2.6, "long": 5.9}
amplitudes = {"short": 2.0, "long": 1.0}   # local values at reference thickness
reference = 10.0
layer_nm = 0.18
velocity = 1.0e6                            # m/s
temperature = 300.0                         # K
stiffness = 125.0                           # meV/nm
film_nm = 2.0
lateral_nm = 20.0
to_mJ_m2 = e * 1e-3 * 1e18 * 1e3             # 1 meV/nm^2 in mJ/m^2


def retained(period, width):
    return np.exp(-2 * np.pi**2 * width**2 / period**2)


def gaussian_average(function, mean, width):
    def integrand(x):
        weight = np.exp(-(x - mean)**2 / (2 * width**2))
        return function(x) * weight / (width * np.sqrt(2 * np.pi))
    return quad(integrand, mean - 8 * width, mean + 8 * width,
                epsabs=1e-11, epsrel=1e-10, limit=300)[0]


def layer_weights(mean, width):
    layers = np.arange(1, 41)
    weights = np.exp(-(layers - mean)**2 / (2 * width**2))
    return layers, weights / weights.sum()


def local_coupling(thickness):
    return sum(amplitudes[name] * (reference / thickness)**2
               * np.sin(2 * np.pi * thickness / periods[name])
               for name in periods)


# Gaussian factor and unchanged phase, by direct quadrature
for period in (2.6, 4.1, 5.9):
    for width in (0.3, 0.8, 1.2):
        q = 2 * np.pi / period
        direct = gaussian_average(lambda x: np.sin(q * x + 0.7), 10.3, width)
        assert abs(direct - retained(period, width) * np.sin(q * 10.3 + 0.7)) < 1e-8

factor = {}
for name, period in periods.items():
    factor[name] = gaussian_average(
        lambda x: np.cos(2 * np.pi * x / period), 0.0, sigma)
assert abs(factor["short"] - 0.15) < 0.005
assert abs(factor["long"] - 0.70) < 0.005

print(f"thickness standard deviation: {sigma:.1f} ML")
for name, period in periods.items():
    exponent = 2 * np.pi**2 * sigma**2 / period**2
    print(f"{name} period: {period:.1f} ML = {period*layer_nm:.3f} nm")
    print(f"{name} exponent: {exponent:.4f}")
    print(f"{name} retained fraction: {factor[name]:.4f} = {100*factor[name]:.1f} percent")

# If 0.8 ML were a full width at half maximum instead
fwhm_sigma = sigma / (2 * np.sqrt(2 * np.log(2)))
print(f"sigma if 0.8 ML were the full width of a continuous Gaussian: {fwhm_sigma:.3f} ML")
for name, period in periods.items():
    print(f"{name} fraction in that case: {retained(period, fwhm_sigma):.3f}")

# Roughness at which the two averaged amplitudes are equal (continuous thickness)
ps, pl = periods["short"], periods["long"]
ratio = amplitudes["short"] / amplitudes["long"]
crossover = np.sqrt(np.log(ratio) / (2 * np.pi**2 * (1 / ps**2 - 1 / pl**2)))
averaged_at_crossover = [
    amplitudes[name] * gaussian_average(
        lambda x: np.cos(2 * np.pi * x / periods[name]), 0.0, crossover)
    for name in periods]
assert abs(averaged_at_crossover[0] - averaged_at_crossover[1]) < 1e-8
for name in periods:
    print(f"{name} amplitude at 10 ML, local: {amplitudes[name]:.2f}, "
          f"averaged: {amplitudes[name]*factor[name]:.3f} meV/nm^2")
print(f"crossover standard deviation, continuous thickness: {crossover:.3f} ML")

# Whole layers: explicit sums against the Poisson-summed aliases
aliases = np.arange(-4, 5)
for name, period in periods.items():
    q = 2 * np.pi / period
    sizes = []
    for mean in (10.0, 10.3, 10.5):
        layers, weights = layer_weights(mean, sigma)
        direct = np.sum(weights * np.exp(1j * q * (layers - mean)))
        phases = np.exp(-2j * np.pi * aliases * mean)
        top = np.sum(phases * np.exp(-sigma**2 * (q - 2*np.pi*aliases)**2 / 2))
        bottom = np.sum(phases * np.exp(-sigma**2 * (2*np.pi*aliases)**2 / 2))
        assert abs(direct - top / bottom) < 1e-10
        sizes.append(abs(direct))
    print(f"{name} whole-layer fraction, mean 10 ML: {sizes[0]:.4f}, "
          f"mean 10.5 ML: {sizes[2]:.4f}")

# Same variance but only three terrace levels
side = sigma**2 / 2
three = {}
for name, period in periods.items():
    levels = np.array([-1, 0, 1])
    chances = np.array([side, 1 - 2 * side, side])
    assert abs(np.sum(chances * levels**2) - sigma**2) < 1e-12
    three[name] = np.sum(chances * np.cos(2 * np.pi * levels / period))
    print(f"{name} factor for three levels, same variance: {three[name]:.3f}")
print(f"three-level area shares: {side:.2f}, {1-2*side:.2f}, {side:.2f}")
assert three["short"] < 0 < three["long"]


def decay_correction(q, mean):
    shifted = mean + 1j * q * sigma**2
    return (mean / shifted)**2 * (1 + 3 * sigma**2 / shifted**2)


# Inverse-square decay of the amplitude, by complex quadrature
for name, period in periods.items():
    q = 2 * np.pi / period
    real = gaussian_average(
        lambda x: (reference/x)**2 * np.cos(q*(x-reference)), reference, sigma)
    imag = gaussian_average(
        lambda x: (reference/x)**2 * np.sin(q*(x-reference)), reference, sigma)
    relative = (real + 1j * imag) / factor[name]
    assert abs(relative - decay_correction(q, reference)) < 1e-3
    print(f"{name} decay correction at 10 ML: amplitude x {abs(relative):.4f}, "
          f"phase {np.angle(relative):.3f} rad")

# Coupling table: full layer sum, simple law, and law with both corrections
print("mean ML | ideal J | simple average | full average (meV/nm^2)")
differences = []
for mean in range(8, 14):
    layers, weights = layer_weights(mean, sigma)
    full = np.sum(weights * local_coupling(layers))
    simple = sum(factor[n] * amplitudes[n] * (reference/mean)**2
                 * np.sin(2*np.pi*mean/periods[n]) for n in periods)
    corrected = 0.0
    for name, period in periods.items():
        for alias in (-1, 0, 1, 2):
            q = 2 * np.pi * (1 / period - alias)
            term = np.exp(1j*q*mean - sigma**2*q**2/2) * decay_correction(q, mean)
            corrected += amplitudes[name] * (reference/mean)**2 * term.imag
    assert abs(full - corrected) < 5e-3     # omitted fourth-order decay terms
    differences.append(abs(full - simple))
    print(f"{mean:2d} | {local_coupling(mean):7.3f} | {simple:7.3f} | {full:7.3f}")
    if mean == int(reference):
        mean_j = full
        rms = np.sqrt(np.sum(weights * (local_coupling(layers) - full)**2))
print(f"largest simple-full difference in table: {max(differences):.3f} meV/nm^2")
print(f"ideal J at 10 ML: {local_coupling(reference)*to_mJ_m2:.3f} mJ/m^2")
print(f"full average J at 10 ML: {mean_j*to_mJ_m2:.3f} mJ/m^2")

# Thermal factor: average of an oscillation over the Fermi window
for s in (0.1, 0.3, 0.8):
    window = quad(lambda u: np.cos(s*u) / (4*np.cosh(u/2)**2), -45, 45,
                  epsabs=1e-11, limit=300)[0]
    assert abs(window - np.pi*s / np.sinh(np.pi*s)) < 1e-8
spacer_nm = reference * layer_nm
thermal_x = 2*np.pi*k*temperature*spacer_nm*1e-9 / (hbar*velocity)
print(f"layer spacing: {layer_nm:.2f} nm, mean spacer: {spacer_nm:.2f} nm")
print(f"Fermi velocity: {velocity:.1e} m/s, temperature: {temperature:.0f} K")
print(f"thermal X: {thermal_x:.3f}, factor: {thermal_x/np.sinh(thermal_x):.3f}")

# Finite stiffness: formula against a minimized finite-element energy
delta_j = np.sqrt(2) * rms
wave = 2 * np.pi / lateral_nm
response = stiffness * wave * np.tanh(wave * film_nm)
biquadratic = delta_j**2 / (4 * response)
tilt = delta_j / (2 * response)
cells = 400
step = film_nm / cells
matrix = np.zeros((cells + 1, cells + 1))
element = stiffness * (np.array([[1, -1], [-1, 1]]) / step
                       + wave**2 * step / 6 * np.array([[2, 1], [1, 2]]))
for i in range(cells):
    matrix[i:i+2, i:i+2] += element
load = np.zeros(cells + 1)
load[0] = delta_j / 2                       # lateral mean of cosine squared
angles = np.linalg.solve(matrix, load)
one_film_energy = 0.5 * angles @ matrix @ angles - load @ angles
assert abs(-2 * one_film_energy / biquadratic - 1) < 1e-4
assert abs(angles[0] / tilt - 1) < 1e-4

# Collinear alignment: direct scan of the angular energy
scan = np.linspace(0, np.pi, 20001)
energy = -mean_j * np.cos(scan) - biquadratic * np.sin(scan)**2
best_angle = scan[np.argmin(energy)]
assert 2 * biquadratic < abs(mean_j)
assert abs(best_angle - (np.pi if mean_j < 0 else 0)) < 1e-6
print(f"stiffness: {stiffness:.0f} meV/nm, magnetic film: {film_nm:.1f} nm")
print(f"lateral period: {lateral_nm:.0f} nm, wave number: {wave:.3f} 1/nm")
print(f"rms local coupling fluctuation: {rms:.3f} meV/nm^2")
print(f"equivalent cosine amplitude: {delta_j:.3f} meV/nm^2")
print(f"tilt amplitude at 90 degrees: {np.degrees(tilt):.2f} degrees")
print(f"biquadratic coupling B: {biquadratic:.4f} meV/nm^2")
print(f"ratio 2B/|average J|: {2*biquadratic/abs(mean_j):.3f}")
print(f"angle of lowest energy: {np.degrees(best_angle):.1f} degrees")
print("tests ok")
```

Output:

```
thickness standard deviation: 0.8 ML
short period: 2.6 ML = 0.468 nm
short exponent: 1.8688
short retained fraction: 0.1543 = 15.4 percent
long period: 5.9 ML = 1.062 nm
long exponent: 0.3629
long retained fraction: 0.6956 = 69.6 percent
sigma if 0.8 ML were the full width of a continuous Gaussian: 0.340 ML
short fraction in that case: 0.714
long fraction in that case: 0.937
short amplitude at 10 ML, local: 2.00, averaged: 0.309 meV/nm^2
long amplitude at 10 ML, local: 1.00, averaged: 0.696 meV/nm^2
crossover standard deviation, continuous thickness: 0.543 ML
short whole-layer fraction, mean 10 ML: 0.1627, mean 10.5 ML: 0.1459
long whole-layer fraction, mean 10 ML: 0.6958, mean 10.5 ML: 0.6955
short factor for three levels, same variance: -0.119
long factor for three levels, same variance: 0.670
three-level area shares: 0.32, 0.36, 0.32
short decay correction at 10 ML: amplitude x 0.9946, phase -0.313 rad
long decay correction at 10 ML: amplitude x 1.0148, phase -0.139 rad
mean ML | ideal J | simple average | full average (meV/nm^2)
 8 |   2.681 |   1.079 |   1.046
 9 |   0.395 |  -0.045 |   0.200
10 |  -2.587 |  -0.908 |  -0.926
11 |   1.019 |  -0.179 |  -0.237
12 |  -0.774 |  -0.040 |  -0.058
13 |   0.567 |   0.394 |   0.343
largest simple-full difference in table: 0.246 meV/nm^2
ideal J at 10 ML: -0.414 mJ/m^2
full average J at 10 ML: -0.148 mJ/m^2
layer spacing: 0.18 nm, mean spacer: 1.80 nm
Fermi velocity: 1.0e+06 m/s, temperature: 300 K
thermal X: 0.444, factor: 0.968
stiffness: 125 meV/nm, magnetic film: 2.0 nm
lateral period: 20 nm, wave number: 0.314 1/nm
rms local coupling fluctuation: 1.710 meV/nm^2
equivalent cosine amplitude: 2.418 meV/nm^2
tilt amplitude at 90 degrees: 3.17 degrees
biquadratic coupling B: 0.0669 meV/nm^2
ratio 2B/|average J|: 0.144
angle of lowest energy: 180.0 degrees
tests ok
```
